# Avalanche Breakdown Length for Unequal Constant Ionization Coefficients: a numerical check

```python
"""
Avalanche multiplication with constant, unequal ionization coefficients.

Result under test, for a slab 0 < x < L with electrons moving to +x:
    dJn/dx = alpha*Jn + beta*Jp = -dJp/dx,  Jn(0) = Jn0,  Jp(L) = Jp0
    J = Mn*Jn0 + Mp*Jp0,  d = alpha - beta
    Mn = d/(alpha*exp(-d*L) - beta),  Mp = Mn*exp(-d*L)
    divergence at Lb = ln(alpha/beta)/(alpha - beta)
alpha, beta: pairs created per unit path by an electron, a hole (1/um)
Jn, Jp: electron and hole current densities (uA/cm^2); lengths in um
"""
import numpy as np
from scipy.integrate import solve_ivp


def breakdown_length(alpha, beta):
    if alpha == beta:
        return 1.0 / alpha
    return np.log(alpha / beta) / (alpha - beta)


def multiplication(alpha, beta, length):
    if alpha == beta:
        m = 1.0 / (1.0 - alpha * length)
        return m, m
    d = alpha - beta
    m_n = d / (alpha * np.exp(-d * length) - beta)
    return m_n, m_n * np.exp(-d * length)


def march(alpha, beta, length, start, event=None):
    """Integrate the two original current equations from x = 0."""
    def rhs(x, j):
        rate = alpha * j[0] + beta * j[1]
        return [rate, -rate]
    return solve_ivp(rhs, (0.0, length), start, method="DOP853",
                     rtol=1e-11, atol=1e-12, dense_output=True,
                     events=event, max_step=length / 20)


def solve_slab(alpha, beta, length, jn0, jp0):
    """Boundary-value problem by superposition of two marched solutions."""
    a = march(alpha, beta, length, [jn0, 0.0])
    b = march(alpha, beta, length, [0.0, 1.0])
    c = (jp0 - a.y[1, -1]) / b.y[1, -1]
    return jn0 + c, lambda x: a.sol(x) + c * b.sol(x)


def self_sustained_length(alpha, beta):
    """Length at which a current exists with no injection at either end."""
    def hole_current(x, j):
        return j[1]
    hole_current.terminal = True
    hole_current.direction = -1
    run = march(alpha, beta, 2.0 / min(alpha, beta), [0.0, 1.0], hole_current)
    return run.t_events[0][0]


def offspring_matrix(alpha, beta, length, cells):
    """Mean direct offspring in cell j of a pair born in cell i."""
    h = length / cells
    ones = np.ones((cells, cells))
    k = alpha * np.triu(ones, 1) + beta * np.tril(ones, -1)
    return h * (k + 0.5 * (alpha + beta) * np.eye(cells)), h


def generations(alpha, beta, length, count, cells=600):
    """Mean generation sizes started by one electron entering at x = 0."""
    k, h = offspring_matrix(alpha, beta, length, cells)
    f = np.ones(cells)
    sizes = [1.0]
    for _ in range(count):
        sizes.append(alpha * h * f.sum())
        f = k @ f
    return np.array(sizes)


def simulate(alpha, beta, length, trials, seed):
    """Random ionizations; returns final electron number for each trial."""
    rng = np.random.default_rng(seed)
    x = np.zeros(trials)
    owner = np.arange(trials)
    total = np.ones(trials)
    while x.size:
        by_e = rng.poisson(alpha * (length - x))
        by_h = rng.poisson(beta * x)
        xe, xh = np.repeat(x, by_e), np.repeat(x, by_h)
        new_e = xe + (length - xe) * rng.random(xe.size)
        new_h = xh * rng.random(xh.size)
        owner = np.concatenate([np.repeat(owner, by_e),
                                np.repeat(owner, by_h)])
        x = np.concatenate([new_e, new_h])
        total += np.bincount(owner, minlength=trials)
    return total


# Formulas against the integrated differential equations
for al, be in [(2.0, 0.5), (0.5, 2.0), (1.3, 1.3), (3.0, 0.1)]:
    lb = breakdown_length(al, be)
    lb_ode = self_sustained_length(al, be)
    assert abs(lb_ode / lb - 1) < 1e-7
    assert np.sqrt(al * be) * (1 - 1e-7) <= 1 / lb_ode
    assert 1 / lb_ode <= 0.5 * (al + be) * (1 + 1e-7)
    for fraction in (0.3, 0.8):
        mn, mp = multiplication(al, be, fraction * lb)
        assert abs(solve_slab(al, be, fraction * lb, 1, 0)[0] / mn - 1) < 1e-7
        assert abs(solve_slab(al, be, fraction * lb, 0, 1)[0] / mp - 1) < 1e-7

# Worked example
alpha, beta, L, jn0, jp0 = 2.0, 0.5, 0.8, 1.0, 2.0
d = alpha - beta
Lb = breakdown_length(alpha, beta)
Mn, Mp = multiplication(alpha, beta, L)
J = Mn * jn0 + Mp * jp0
J_ode, profile = solve_slab(alpha, beta, L, jn0, jp0)
assert abs(J_ode / J - 1) < 1e-7
for x in np.linspace(0, L, 9):
    jn = jn0 * np.exp(d * x) + beta * J * np.expm1(d * x) / d
    assert np.allclose(profile(x), [jn, J - jn], rtol=1e-6, atol=1e-6)
jn_mid = jn0 * np.exp(d * L / 2) + beta * J * np.expm1(d * L / 2) / d

# Law of divergence just below the breakdown length
gap = 1e-3 * Lb
near_n = solve_slab(alpha, beta, Lb - gap, 1, 0)[0] * beta * gap
near_p = solve_slab(alpha, beta, Lb - gap, 0, 1)[0] * alpha * gap
assert abs(near_n - 1) < 2e-3 and abs(near_p - 1) < 2e-3

# Above the breakdown length the algebraic solution is negative
L_above = 1.1 * Lb
J_above = solve_slab(alpha, beta, L_above, jn0, jp0)[0]
assert J_above < 0

# Electrons alone: exponential growth, no divergence
L_long = 2.0
M_single = solve_slab(alpha, 0.0, L_long, 1, 0)[0]
assert abs(M_single / np.exp(alpha * L_long) - 1) < 1e-7

# Generation picture: ratio, eigenfunction and sum
below = generations(alpha, beta, L, 250)
above = generations(alpha, beta, L_above, 60)
ratio_below = below[40] / below[39]
ratio_above = above[40] / above[39]
assert abs(ratio_below - L / Lb) < 1e-4
assert abs(ratio_above - L_above / Lb) < 1e-4
assert abs(below.sum() / Mn - 1) < 1e-3
K, h = offspring_matrix(alpha, beta, L, 600)
centres = (np.arange(600) + 0.5) * h
phi = (beta / alpha) ** (centres / L)
assert np.max(np.abs(K @ phi / phi - L / Lb)) < 1e-4
pair_sum = np.linalg.solve(np.eye(600) - K, np.ones(600))
assert abs((1 + beta * h * pair_sum.sum()) / Mp - 1) < 1e-3

# Individual random ionizations in a shorter slab
L_mc, trials = 0.5, 200000
final = simulate(alpha, beta, L_mc, trials, seed=7)
mc_mean, mc_err = final.mean(), final.std() / np.sqrt(trials)
Mn_mc = multiplication(alpha, beta, L_mc)[0]
assert abs(mc_mean - Mn_mc) < 5 * mc_err and mc_err < 0.02 * Mn_mc

print(f"electron coefficient alpha = {alpha:.2f} 1/um")
print(f"hole coefficient beta = {beta:.2f} 1/um")
print(f"alpha - beta = {d:.2f} 1/um")
print(f"ln(alpha/beta) = {np.log(alpha / beta):.4f}")
print(f"breakdown length Lb, formula = {Lb:.4f} um")
print(f"Lb from current equations = "
      f"{self_sustained_length(alpha, beta):.4f} um")
print(f"1/Lb = {1 / Lb:.4f} 1/um")
print(f"geometric mean of coefficients = {np.sqrt(alpha * beta):.4f} 1/um")
print(f"arithmetic mean of coefficients = {(alpha + beta) / 2:.4f} 1/um")
print(f"slab length L = {L:.2f} um")
print(f"L/Lb = {L / Lb:.4f}")
print(f"exp(-(alpha-beta)L) = {np.exp(-d * L):.4f}")
print(f"electron multiplication Mn = {Mn:.3f}")
print(f"hole multiplication Mp = {Mp:.3f}")
print(f"injected electron current = {jn0:.2f} uA/cm^2")
print(f"injected hole current = {jp0:.2f} uA/cm^2")
print(f"total current, formula = {J:.3f} uA/cm^2")
print(f"total current, integrated equations = {J_ode:.3f} uA/cm^2")
print(f"electron current at L/2 = {jn_mid:.3f} uA/cm^2")
print(f"hole current at L/2 = {J - jn_mid:.3f} uA/cm^2")
for length in (0.2, 0.4, 0.6, 0.8, 0.9):
    a, b = multiplication(alpha, beta, length)
    print(f"length {length:.1f} um: Mn = {a:.3f}, Mp = {b:.3f}")
print(f"near-threshold test gap Lb-L = {gap:.3e} um")
print(f"Mn*beta*(Lb-L) at this gap = {near_n:.5f}")
print(f"Mp*alpha*(Lb-L) at this gap = {near_p:.5f}")
print("generation sizes 0 to 4 at L: "
      + ", ".join(f"{g:.4f}" for g in below[:5]))
print(f"late generation ratio at L = {ratio_below:.4f}")
print(f"sum of generations at L = {below.sum():.3f}")
print(f"length 10 percent above Lb = {L_above:.4f} um")
print(f"late generation ratio there = {ratio_above:.4f}")
print(f"algebraic total current there = {J_above:.3f} uA/cm^2")
print(f"beta = 0, length {L_long:.1f} um: Mn = {M_single:.3f}")
print(f"simulation length = {L_mc:.2f} um, trials = {trials}")
print(f"simulated Mn = {mc_mean:.3f}, standard error = {mc_err:.3f}")
print(f"formula Mn at simulation length = {Mn_mc:.3f}")
print("all assertions hold")
```

Printed output:

```
electron coefficient alpha = 2.00 1/um
hole coefficient beta = 0.50 1/um
alpha - beta = 1.50 1/um
ln(alpha/beta) = 1.3863
breakdown length Lb, formula = 0.9242 um
Lb from current equations = 0.9242 um
1/Lb = 1.0820 1/um
geometric mean of coefficients = 1.0000 1/um
arithmetic mean of coefficients = 1.2500 1/um
slab length L = 0.80 um
L/Lb = 0.8656
exp(-(alpha-beta)L) = 0.3012
electron multiplication Mn = 14.650
hole multiplication Mp = 4.413
injected electron current = 1.00 uA/cm^2
injected hole current = 2.00 uA/cm^2
total current, formula = 23.475 uA/cm^2
total current, integrated equations = 23.475 uA/cm^2
electron current at L/2 = 8.255 uA/cm^2
hole current at L/2 = 15.220 uA/cm^2
length 0.2 um: Mn = 1.528, Mp = 1.132
length 0.4 um: Mn = 2.510, Mp = 1.377
length 0.6 um: Mn = 4.790, Mp = 1.948
length 0.8 um: Mn = 14.650, Mp = 4.413
length 0.9 um: Mn = 81.167, Mp = 21.042
near-threshold test gap Lb-L = 9.242e-04 um
Mn*beta*(Lb-L) at this gap = 0.99931
Mp*alpha*(Lb-L) at this gap = 1.00069
generation sizes 0 to 4 at L: 1.0000, 1.6000, 1.6000, 1.4080, 1.2160
late generation ratio at L = 0.8656
sum of generations at L = 14.650
length 10 percent above Lb = 1.0166 um
late generation ratio there = 1.1000
algebraic total current there = -33.263 uA/cm^2
beta = 0, length 2.0 um: Mn = 54.598
simulation length = 0.50 um, trials = 200000
simulated Mn = 3.374, standard error = 0.008
formula Mn at simulation length = 3.373
all assertions hold
```
